# Equivalent-oxide-thickness penalty of a depleted silicon capacitor electrode: verification in Python

```python
# RESULT UNDER TEST: depleted n-type silicon adds the small-signal equivalent
# oxide thickness  t_pen = (k_ox/k_si)*W,  W = Q/(q*N).
# Q: depletion charge per area; N: active donor density; W: depletion depth;
# psi: band bending; k_ox, k_si: relative permittivities of SiO2 and silicon.
# Internal units: nm, V (or eV), and elementary charges. Thus sheet = Q/q is
# in nm^-2, donor density in nm^-3, and q/eps0 in V nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import expit

q = const.e
q_over_eps0 = q / const.epsilon_0 * 1e9
hbar2_over_m0 = const.hbar**2 / const.m_e / q * 1e18
k_boltz = const.k / q
k_ox, k_si, k_film = 3.9, 11.7, 40.0
charge_uC = 3.45
donors_cm3 = 1e20
eot_film = 0.5
bias = 0.5
gap = 1.12
donors = donors_cm3 * 1e-21
sheet = charge_uC * 1e-2 / q * 1e-18
coupling = q_over_eps0 / k_si
to_uC = charge_uC / sheet
m_long, m_trans = 0.916, 0.19

# Closed formulas of the depletion approximation
depth = sheet / donors
bending = coupling * sheet**2 / (2 * donors)
penalty = k_ox / k_si * depth
static_penalty = k_ox * bending / (q_over_eps0 * sheet)


def integrate_poisson(s):
    """March from the surface until the field vanishes: depth and bending."""
    def slope(x, y):
        return [-coupling * donors, y[0]]

    def field_zero(x, y):
        return y[0]
    field_zero.terminal = True
    field_zero.direction = -1
    sol = solve_ivp(slope, (0, 50), [coupling * s, 0.0],
                    events=field_zero, rtol=1e-10, atol=1e-12)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0], sol.y_events[0][0][1]


def eot_from_slope(potential, s, rel):
    """EOT from a central difference of potential against sheet charge."""
    rise = potential(s * (1 + rel)) - potential(s * (1 - rel))
    return k_ox * rise / (2 * rel * s) / q_over_eps0


depth_num, bending_num = integrate_poisson(sheet)
penalty_num = eot_from_slope(lambda s: integrate_poisson(s)[1], sheet, 0.01)
assert abs(depth_num / depth - 1) < 1e-6
assert abs(bending_num / bending - 1) < 1e-6
assert abs(penalty_num / penalty - 1) < 1e-5
assert abs(k_ox * bending_num / (q_over_eps0 * sheet)
           / static_penalty - 1) < 1e-6
assert abs(penalty_num / static_penalty - 2) < 1e-4

# Dielectric in series with the silicon
film_drop_per_sheet = q_over_eps0 * eot_film / k_ox


def total_voltage(s):
    return film_drop_per_sheet * s + integrate_poisson(s)[1]


total_eot = eot_film + penalty
assert abs(eot_from_slope(total_voltage, sheet, 0.01) / total_eot - 1) < 1e-5


def cap_uF(eot):
    return k_ox * const.epsilon_0 / (eot * 1e-9) * 100


b = film_drop_per_sheet
sheet_bias = donors / coupling * (
    -b + np.sqrt(b**2 + 2 * coupling * bias / donors))
sheet_root = brentq(lambda s: total_voltage(s) - bias, 0.01, sheet)
assert abs(sheet_root / sheet_bias - 1) < 1e-6
sheet_metal = bias / b
penalty_bias = k_ox / k_si * sheet_bias / donors

# Semiclassical electrons with Fermi-Dirac statistics
t_grid = np.linspace(0, 9, 601)


class FermiSilicon:
    def __init__(self, temperature):
        self.kt = k_boltz * temperature
        mass = (m_long * m_trans**2)**(1 / 3)
        self.nc = 12 * (mass * self.kt
                        / (2 * np.pi * hbar2_over_m0))**1.5
        self.eta = brentq(lambda e: self.density(e)[0] - donors, -5, 20)

    def density(self, eta):
        z = np.atleast_1d(eta)[:, None] - t_grid**2
        integral = np.trapezoid(2 * t_grid**2 * expit(z), t_grid, axis=1) \
            if hasattr(np, "trapezoid") else \
            np.trapz(2 * t_grid**2 * expit(z), t_grid, axis=1)
        return self.nc * 2 / np.sqrt(np.pi) * integral

    def sheet_at(self, psi):
        grid = np.linspace(0, psi, 801)
        exposed = donors - self.density(self.eta - grid / self.kt)
        return np.sqrt(2 * simpson(exposed, x=grid) / coupling)

    def bending_at(self, s):
        return brentq(lambda p: self.sheet_at(p) - s, 1e-3, 1.0)


room, hot = FermiSilicon(300.0), FermiSilicon(358.15)
psi_room = room.bending_at(sheet)
psi_hot = hot.bending_at(sheet)
penalty_room = eot_from_slope(room.bending_at, sheet, 0.01)
penalty_hot = eot_from_slope(hot.bending_at, sheet, 0.01)
surface_fraction = room.density(room.eta - psi_room / room.kt)[0] / donors
assert abs(penalty_room / penalty - 1) < 1e-3
assert abs(penalty_hot / penalty - 1) < 1e-3
# Away from full depletion the surface electrons must matter as predicted.
psi_weak = 0.08
sheet_weak = room.sheet_at(psi_weak)
frac_weak = room.density(room.eta - psi_weak / room.kt)[0] / donors
weak_num = eot_from_slope(room.bending_at, sheet_weak, 0.002)
weak_formula = k_ox / k_si * sheet_weak / donors / (1 - frac_weak)
assert frac_weak > 0.05
assert abs(weak_num / weak_formula - 1) < 2e-3
# Bulk electron pressure, from kinetic energy density, shifts the bending.
kinetic = room.nc * 2 / np.sqrt(np.pi) * room.kt * simpson(
    2 * t_grid**4 * expit(room.eta - t_grid**2), x=t_grid)
pressure_shift = 2 / 3 * kinetic / donors
assert abs(psi_room - bending - pressure_shift) < 1e-4
psi_bias = brentq(lambda p: b * room.sheet_at(p) + p - bias, 1e-3, bias)
sheet_bias_fermi = room.sheet_at(psi_bias)


# Schroedinger-Poisson: hard wall at x=0, (100) surface, two valley ladders
def quantum_surface_energy(s, temperature=300.0, length=20.0, cells=400):
    """Conduction edge at the surface relative to the Fermi level, in eV."""
    kt = k_boltz * temperature
    h = length / cells
    x = (np.arange(cells) + 0.5) * h
    u = -0.07 + coupling * donors / 2 * np.maximum(s / donors - x, 0)**2
    ladders = [(m_long, m_trans, 2),
               (m_trans, np.sqrt(m_long * m_trans), 4)]
    lap_diag = np.full(cells, -2.0) / h**2
    lap_diag[[0, -1]] = -1 / h**2
    off = np.full(cells - 1, 1 / h**2)
    source = np.zeros(cells)
    source[0] = coupling * s / h
    for _ in range(150):
        old = u.copy()
        states = []
        for m_x, m_plane, valleys in ladders:
            hop = hbar2_over_m0 / (2 * m_x * h**2)
            diag = old + 2 * hop
            diag[0] += hop
            diag[-1] -= hop
            energy, wave = eigh_tridiagonal(
                diag, np.full(cells - 1, -hop),
                select='v', select_range=(-2.0, 0.6))
            dos = valleys * m_plane / (np.pi * hbar2_over_m0)
            states.append((energy, dos * wave**2 / h))
        for _ in range(50):
            n = np.zeros(cells)
            dn = np.zeros(cells)
            for energy, weight in states:
                z = (energy[None, :] + (u - old)[:, None]) / kt
                n += kt * np.sum(weight * np.logaddexp(0, -z), axis=1)
                dn -= np.sum(weight * expit(-z), axis=1)
            residual = lap_diag * u + source - coupling * (donors - n)
            residual[:-1] += off * u[1:]
            residual[1:] += off * u[:-1]
            band = np.zeros((3, cells))
            band[0, 1:] = off
            band[1] = lap_diag + coupling * dn
            band[2, :-1] = off
            step = solve_banded((1, 1), band, -residual)
            u = u + np.clip(step, -0.2, 0.2)
            if np.max(np.abs(step)) < 1e-10:
                break
        if np.max(np.abs(u - old)) < 1e-8:
            break
    else:
        raise AssertionError("Schroedinger-Poisson did not converge")
    return u[0] + coupling * s * h / 2


penalty_quantum = eot_from_slope(quantum_surface_energy, sheet, 0.02)
# Small tunnelling tails reach the wall, so equality is only approximate.
assert abs(penalty_quantum / penalty - 1) < 0.05

# Further limits of the model
valence_margin = gap + room.eta * room.kt - psi_room
assert valence_margin > 10 * room.kt
half_depth = sheet / (donors / 2)
half_penalty = k_ox / k_si * half_depth
half_bending = coupling * sheet**2 / donors
one_donor = coupling / (4 * np.pi * depth)
field_si = coupling * sheet * 10
field_ox = q_over_eps0 * sheet / k_ox * 10
field_film = q_over_eps0 * sheet / k_film * 10


def show(label, value, unit="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Depletion charge Q", charge_uC, "uC/cm2", ".2f")
show("Active donor density N", donors_cm3, "cm^-3", ".1e")
show("Relative permittivity SiO2", k_ox, "", ".1f")
show("Relative permittivity Si", k_si, "", ".1f")
show("Exposed donors per area Q/q", sheet * 1e14, "cm^-2", ".3e")
show("Depletion depth W", depth, "nm")
show("Surface field in Si", field_si, "MV/cm", ".2f")
show("Band bending, depletion approx", bending, "V")
show("Small-signal EOT penalty", penalty, "nm")
show("Penalty, numerical Poisson slope", penalty_num, "nm")
show("Static EOT penalty from psi/Q", static_penalty, "nm")
show("Silicon small-signal capacitance", cap_uF(penalty), "uF/cm2", ".2f")
show("Dielectric EOT", eot_film, "nm", ".2f")
show("Dielectric relative permittivity", k_film, "", ".0f")
show("Dielectric thickness", eot_film * k_film / k_ox, "nm", ".2f")
show("Field if dielectric were SiO2", field_ox, "MV/cm", ".2f")
show("Field in chosen dielectric", field_film, "MV/cm", ".2f")
show("Dielectric voltage at stated Q", b * sheet, "V")
show("Total voltage at stated Q", b * sheet + bending, "V")
show("Total small-signal EOT", total_eot, "nm")
show("Capacitance, metal electrode", cap_uF(eot_film), "uF/cm2", ".2f")
show("Capacitance, Si electrode", cap_uF(total_eot), "uF/cm2", ".2f")
show("Capacitance ratio Si/metal", eot_film / total_eot)
show("Fixed bias from flat band", bias, "V", ".2f")
show("Charge at fixed bias, metal", sheet_metal * to_uC, "uC/cm2", ".2f")
show("Charge at fixed bias, Si", sheet_bias * to_uC, "uC/cm2", ".2f")
show("Charge ratio at fixed bias", sheet_bias / sheet_metal)
show("Penalty at fixed bias", penalty_bias, "nm")
show("Fermi-Dirac charge at fixed bias", sheet_bias_fermi * to_uC,
     "uC/cm2", ".2f")
show("Fermi level above band edge, 300 K", room.eta * room.kt, "eV")
show("Fermi-Dirac bending, 300 K", psi_room, "V")
show("Bending shift from electron pressure", pressure_shift, "V")
show("Surface electron fraction n_s/N, 300 K", surface_fraction, "", ".1e")
show("Fermi-Dirac penalty, 300 K", penalty_room, "nm", ".4f")
show("Fermi-Dirac bending, 358.15 K", psi_hot, "V")
show("Fermi-Dirac penalty, 358.15 K", penalty_hot, "nm", ".4f")
show("Weak-depletion test: bending", psi_weak, "V", ".2f")
show("Weak-depletion test: n_s/N", frac_weak)
show("Weak-depletion test: numerical penalty", weak_num, "nm", ".4f")
show("Weak-depletion test: formula penalty", weak_formula, "nm", ".4f")
show("Schroedinger-Poisson penalty, 300 K", penalty_quantum, "nm", ".4f")
show("Quantum change of penalty", 100 * (penalty_quantum / penalty - 1),
     "%", ".2f")
show("Rough silicon gap used", gap, "eV", ".2f")
show("Surface Fermi level above valence edge", valence_margin, "eV")
show("Half activation: depletion depth", half_depth, "nm")
show("Half activation: penalty", half_penalty, "nm")
show("Half activation: bending", half_bending, "V")
show("Mean donor number in W^3", donors * depth**3, "", ".2f")
show("One-donor potential at distance W", one_donor, "V")
print("checks complete")
```

Output:

```
Depletion charge Q: 3.45 uC/cm2
Active donor density N: 1.0e+20 cm^-3
Relative permittivity SiO2: 3.9
Relative permittivity Si: 11.7
Exposed donors per area Q/q: 2.153e+13 cm^-2
Depletion depth W: 2.153 nm
Surface field in Si: 3.33 MV/cm
Band bending, depletion approx: 0.359 V
Small-signal EOT penalty: 0.718 nm
Penalty, numerical Poisson slope: 0.718 nm
Static EOT penalty from psi/Q: 0.359 nm
Silicon small-signal capacitance: 4.81 uF/cm2
Dielectric EOT: 0.50 nm
Dielectric relative permittivity: 40
Dielectric thickness: 5.13 nm
Field if dielectric were SiO2: 9.99 MV/cm
Field in chosen dielectric: 0.97 MV/cm
Dielectric voltage at stated Q: 0.500 V
Total voltage at stated Q: 0.858 V
Total small-signal EOT: 1.218 nm
Capacitance, metal electrode: 6.91 uF/cm2
Capacitance, Si electrode: 2.84 uF/cm2
Capacitance ratio Si/metal: 0.411
Fixed bias from flat band: 0.50 V
Charge at fixed bias, metal: 3.45 uC/cm2
Charge at fixed bias, Si: 2.33 uC/cm2
Charge ratio at fixed bias: 0.674
Penalty at fixed bias: 0.484 nm
Fermi-Dirac charge at fixed bias: 2.18 uC/cm2
Fermi level above band edge, 300 K: 0.065 eV
Fermi-Dirac bending, 300 K: 0.400 V
Bending shift from electron pressure: 0.042 V
Surface electron fraction n_s/N, 300 K: 6.5e-07
Fermi-Dirac penalty, 300 K: 0.7178 nm
Fermi-Dirac bending, 358.15 K: 0.404 V
Fermi-Dirac penalty, 358.15 K: 0.7178 nm
Weak-depletion test: bending: 0.08 V
Weak-depletion test: n_s/N: 0.131
Weak-depletion test: numerical penalty: 0.2832 nm
Weak-depletion test: formula penalty: 0.2832 nm
Schroedinger-Poisson penalty, 300 K: 0.7492 nm
Quantum change of penalty: 4.38 %
Rough silicon gap used: 1.12 eV
Surface Fermi level above valence edge: 0.785 eV
Half activation: depletion depth: 4.307 nm
Half activation: penalty: 1.436 nm
Half activation: bending: 0.717 V
Mean donor number in W^3: 1.00
One-donor potential at distance W: 0.057 V
checks complete
```
